# Steady surface composition of a preferentially etched compound AB

## Problem

A compound contains equal number densities of two elements, A and B. A plasma etches it through a thin altered layer at the surface, which ion bombardment keeps well mixed. The layer has a fixed thickness $L$ and moves into the solid as material is removed. Let $N_A$ and $N_B$ be the numbers of A and B atoms in the layer per unit surface area. The outgoing fluxes are first order in these inventories:

$$J_A=k_AN_A,\qquad J_B=k_BN_B,\qquad k_B=4k_A .$$

The coefficients $k_A$ and $k_B$ are constant, removed atoms do not return, and the bulk is uniform. Etchant atoms held in the layer are not counted in its composition.

Use the values $L=2$ nm, total atomic density $n=40\ \mathrm{nm^{-3}}$, $k_A=1\ \mathrm{s^{-1}}$ and $k_B=4\ \mathrm{s^{-1}}$. The ion flux is $100\ \mathrm{nm^{-2}\,s^{-1}}$. At $t=0$ the layer has the bulk composition.

1. What is the atomic fraction $x=N_A/(N_A+N_B)$ in the steady state, and what are the two outgoing fluxes?
2. How fast is the steady state reached, and what is the etch rate?
3. If the steady fluxes turn out to be equal, where did the difference between surface and bulk come from?

## First estimate by scaling

In the steady state the layer neither gains nor loses A or B. What leaves must therefore match what the receding surface takes in from the bulk, and the bulk supplies A and B in equal numbers.

Suppose that B is removed so much faster than A that the layer is nearly all A. With $N=nL$ atoms per unit area in the layer, the A flux is then about $k_AN$. The B flux must equal it:

$$k_BN_B\approx k_AN
\quad\Longrightarrow\quad
\frac{N_B}{N}\approx\frac{k_A}{k_B}=\frac14 .$$

The estimate is 25 percent B and 75 percent A.

The total flux is about $2k_AN$. Dividing by the density gives the recession speed,

$$v\approx\frac{2k_AN}{n}=2k_AL=4\ \mathrm{nm/s}.$$

For the relaxation time, consider the B atoms. They leave at the rate $k_BN_B$. If the removal of A is neglected, each departure admits one bulk atom, which is B in half of the cases. The net loss rate of B is thus $k_BN_B/2$, and the time scale is $2/k_B=0.5$ s.

These estimates treat $k_A/k_B$ as small. Here it is $1/4$, so errors of that relative order are to be expected.

## Exact solution of the model

### The steady composition

It costs nothing to let the bulk fraction of A be a general number $c$; the problem has $c=1/2$. Let $F$ be the number of bulk atoms entering the layer per unit area and time. Of these, $cF$ are A and $(1-c)F$ are B. Counting gains and losses gives

$$\frac{dN_A}{dt}=cF-k_AN_A,\qquad
\frac{dN_B}{dt}=(1-c)F-k_BN_B. \tag{1}$$

In the steady state both derivatives vanish, so $k_AN_A=cF$ and $k_BN_B=(1-c)F$. For nonzero $F$, dividing the first relation by the second removes $F$:

$$\frac{k_AN_A}{k_BN_B}=\frac{c}{1-c}
\quad\Longrightarrow\quad
\frac{N_A}{N_B}=\frac{c}{1-c}\,\frac{k_B}{k_A}. \tag{2}$$

The left-hand relation says that the outgoing fluxes have the bulk composition. The right-hand one says that the layer does not, unless the coefficients are equal. Since $N_A/N_B=x/(1-x)$, solving for $x$ gives the steady value

$$x_s=\frac{ck_B}{(1-c)k_A+ck_B}. \tag{3}$$

For $c=1/2$ and the given coefficients,

$$x_s=\frac{0.5\times4}{0.5\times1+0.5\times4}=\frac{2}{2.5}=0.80 .$$

The surface layer contains 80 percent A and 20 percent B. Its inventory is $N=40\times2=80\ \mathrm{nm^{-2}}$, of which 64 are A and 16 are B. The fluxes are

$$J_A=1\times64=64\ \mathrm{nm^{-2}\,s^{-1}},\qquad
J_B=4\times16=64\ \mathrm{nm^{-2}\,s^{-1}} .$$

They are equal because the fourfold smaller coefficient of A multiplies a fourfold larger inventory.

Two other compositions can be excluded by the same balance. A layer with 50 percent A would emit 40 A and $160$ B atoms per $\mathrm{nm^2}$ and second, and would therefore lose B. A layer with 20 percent A would have the flux ratio $J_A/J_B=0.2/(4\times0.8)=0.0625$, even further from one.

Equation (2) does not involve the atomic volumes. The value of 80 percent requires equal numbers of A and B in the bulk, but not equal atomic sizes. Direct integration of the balances with an A atom twice as large as a B atom, at fixed layer thickness, also ended at 80 percent A.

### The approach to the steady state

For the time dependence, let A and B have equal atomic volumes. A layer of fixed thickness then holds a constant number $N$ of atoms. Adding the two equations (1) and setting the sum to zero gives

$$F=k_AN_A+k_BN_B=N\,[k_Ax+k_B(1-x)] .$$

Insert this into the equation for $N_A=Nx$ and divide by $N$:

$$\begin{aligned}
\frac{dx}{dt}&=c\,[k_Ax+k_B(1-x)]-k_Ax\\
&=ck_B-\lambda x,\qquad \lambda=(1-c)k_A+ck_B .
\end{aligned} \tag{4}$$

The fixed point is $x_s=ck_B/\lambda$, in agreement with equation (3). The deviation obeys $d(x-x_s)/dt=-\lambda(x-x_s)$. Since $x(0)=c$,

$$x(t)=x_s+(c-x_s)e^{-\lambda t}. \tag{5}$$

Because $\lambda>0$, any other starting composition would decay to the same value. Here $\lambda=2.5\ \mathrm{s^{-1}}$, the relaxation time is 0.4 s, and $x(t)=0.8-0.3\,e^{-t/(0.4\,\mathrm{s})}$.

### The etch rate

The recession speed is the admitted flux divided by the density. With $N/n=L$,

$$v=\frac Fn=L\,[k_Ax+k_B(1-x)] . \tag{6}$$

At the start this is $2\,(0.5+2)=5$ nm/s. In the steady state it is $2\,(0.8+0.8)=3.2$ nm/s, or 192 nm/min. The etch slows down because the slowly removed element accumulates.

A form that shows the role of the two coefficients follows from the steady relations $N_A=cF/k_A$ and $N_B=(1-c)F/k_B$. Their sum is $N=nL$, and $F=nv$, so

$$v_s=\frac{L}{c/k_A+(1-c)/k_B}. \tag{7}$$

The removal times add, weighted by the bulk fractions. Of the sum $0.5+0.125=0.625$ s, A contributes 0.5 s.

Since $v$ is linear in $x$, it relaxes with the same exponential, from $v_0=5$ nm/s to $v_s$. Integration over time gives the etched depth

$$h(t)=v_st+\frac{v_0-v_s}{\lambda}\left(1-e^{-\lambda t}\right).$$

The composition has completed 99 percent of its change when $e^{-\lambda t}=0.01$, at $t=\ln(100)/2.5=1.842$ s. The depth is then

$$h=3.2\times1.842+\frac{1.8}{2.5}\times0.99\approx6.6\ \mathrm{nm}.$$

### Where the enrichment comes from

Equal fluxes maintain a composition; they do not create it. For $c=1/2$, subtracting the two equations (1) cancels the supply terms:

$$\frac{d(N_A-N_B)}{dt}=J_B-J_A .$$

Initially $N_A=N_B$. Integrating up to the steady state therefore gives

$$\int_0^\infty (J_B-J_A)\,dt=N_A-N_B=64-16=48\ \mathrm{nm^{-2}} .$$

During the transient, 48 more B atoms than A atoms leave each square nanometre. The flux difference itself confirms this number. It starts at $160-40=120\ \mathrm{nm^{-2}\,s^{-1}}$ and, being linear in $x$ and zero at $x_s$, decays with the time constant 0.4 s. Its integral is $120\times0.4=48\ \mathrm{nm^{-2}}$.

### The same result without mixing

The composition can also be read as a matter of exposure time. Divide the solid into independent atomic columns in which A and B are stacked at random. Let only the top atom of each column be removable, with probability $k_A$ or $k_B$ per unit time. Each removal uncovers A with probability $c$.

Let $P$ be the fraction of columns that show A. It gains $c[k_AP+k_B(1-P)]$ and loses $k_AP$ per unit time, which is equation (4) with $x$ replaced by $P$. For $c=1/2$, A and B are uncovered equally often, but an A atom stays exposed for 1 s on average and a B atom for 0.25 s. The fraction of exposure time that belongs to A is $1/(1+0.25)=0.8$. The agreement concerns the composition, not the etch rate: a column loses $0.8\times1+0.2\times4=1.6$ atoms per second, about 0.47 nm/s at the spacing $n^{-1/3}\approx0.29$ nm, because only one plane is removable. The relaxation rate also depends on the random stacking. If A and B alternate strictly along a column, $dP/dt=k_B(1-P)-k_AP$, so the steady value is still 0.8 but the rate is $k_A+k_B=5\ \mathrm{s^{-1}}$.

A random simulation of 40,000 columns gave 68.9 percent A at 0.4 s, where equation (5) gives 69.0 percent. At 6 s it gave 79.7 percent. The standard error of such a sample is $\sqrt{0.8\times0.2/40000}=0.002$, or 0.2 percentage points.

The ratio of A to B atoms removed between 3 and 6 s was 0.987. In this window about 4.8 atoms leave each column, 2.4 of each kind. Treating their identities as random gives a standard error of roughly $\sqrt{4.8/40000}/2.4\approx0.5$ percent for the ratio. The deviation of 1.3 percent is thus between two and three standard errors, which is large for a single sample. The run supports equal fluxes at the level of a few percent; their equality in the mean rests on the balance (2).

## Comparison of the estimate with the solution

Write $r=k_A/k_B$. For $c=1/2$, equations (3), (7) and (4) become

$$1-x_s=\frac{r}{1+r},\qquad
v_s=\frac{2k_AL}{1+r},\qquad
\frac1\lambda=\frac{2/k_B}{1+r}.$$

The scaling estimates were the three numerators.

| Quantity | Estimate | Solution |
|---|---:|---:|
| B fraction | 0.25 | 0.20 |
| Etch rate (nm/s) | 4 | 3.2 |
| Relaxation time (s) | 0.5 | 0.4 |

Each estimate is too large by the factor $1+r=1.25$, that is, by 25 percent of the solution. For the B fraction and the etch rate, the cause is that the A inventory was set to $N$ instead of $x_sN$. For the relaxation time, it is the neglected removal of A. The estimated A fraction, 0.75, is closer in relative terms because the same absolute error of 0.05 is divided by a larger number.

The estimate becomes accurate as $r\to0$. If this limit is taken by lowering $k_A$ at fixed $k_B$, the surface tends to pure A and the etch rate tends to zero: the slow element stops the etch. In the opposite case, $r=1$, the solution gives $x_s=1/2$ and there is no enrichment. The estimate then fails completely, since it predicts a layer without A.

## What changes the 80 percent

**Diffusion into the bulk.** Let $u(z)$ be the A fraction at depth $z$ below the mixed layer, and let A and B interdiffuse with coefficient $D$ at constant total density. In the frame of the surface, the solid moves towards the layer with speed $v_s$. The A flux towards the layer is $n(v_su+D\,du/dz)$. In the steady state it is the same at every depth and equals its deep-bulk value $nv_sc$. Hence

$$D\frac{du}{dz}=-v_s(u-c)
\quad\Longrightarrow\quad
u=c+(x_s-c)e^{-v_sz/D}.$$

The layer still receives A and B in the bulk ratio, so $x_s$ is unchanged. For a trial value $D=1\ \mathrm{nm^2/s}$, a numerical solution of the diffusion problem gave 80 percent A in the layer. The tail length is $D/v_s=1/3.2\approx0.31$ nm. This is about one atomic spacing, so the continuum profile gives no more than the scale of the tail.

**Return of removed atoms.** If 10 percent of the removed A atoms return to the surface, the net coefficient of A is $0.9k_A$. The ratio $N_A/N_B$ becomes $4/0.9=4.44$, and the surface holds 81.6 percent A.

**Coefficients that depend on composition.** Equation (2) still holds if the coefficients are taken at the steady composition. If that of B is 20 percent lower there, the ratio is 3.2 and the surface holds 76.2 percent A. Equation (2) is now an equation for $x$ with $x$ on both sides. If $k_B/k_A$ rises steeply enough with $x$, it can have more than one stable solution, and the composition reached then depends on the starting state.

**Segregation.** Suppose that atoms are removed from the top plane alone, and that the energy of the solid falls by $E=0.05$ eV when an A atom from beneath exchanges places with a B atom in that plane. The flux balance now fixes the top plane at 80 percent A. If exchange with the material beneath is fast compared with etching, the ratio of A to B is larger in the top plane by the factor $e^{E/k_{\mathrm B}T}$, which is 3.63 at 450 K. Beneath the top plane the ratio is $4/3.63\approx1.10$, which means 52.4 percent A. The 80 percent then describes one atomic plane and not a layer 2 nm thick.

**Depth of measurement.** Without segregation, consider a probe that is equally sensitive to A and B and whose signal decays with depth as $e^{-s/\ell}$. The layer carries the weight $1-e^{-L/\ell}$. Averaging the diffusion tail over the remaining signal gives the factor $1/(1+\ell v_s/D)$. The apparent fraction is

$$x_{\mathrm{app}}=c+(x_s-c)\left[1-e^{-L/\ell}+\frac{e^{-L/\ell}}{1+\ell v_s/D}\right].$$

For $\ell=2$ nm and the same $D$, this is about 70 percent A. A reading below 80 percent would not by itself contradict the flux balance.

## Relation to a real etch

The parameters lie in the rough regime of chlorine-plasma etching of a III–V semiconductor such as InP. There, indium chlorides are less volatile than phosphorus chlorides, which suggests indium for the part of A. Volatility alone does not settle this, because ion bombardment and surface chemistry also affect the removal coefficients. An etch rate of 192 nm/min is plausible for such a process. The assumed ion flux belongs to a dense plasma, and the model removes $128/100=1.28$ atoms per ion. The coefficient ratio of 4 is a chosen number, not a property of InP. Real coefficients depend on temperature, chlorine supply and surface composition, which breaks the assumption of constant $k_A$ and $k_B$. The 20 percent change considered above moves the result by about 4 percentage points. Segregation of the assumed strength matters more for the material below the top plane. Compared with a layer that exchanges equally fast but does not segregate, it lowers the A content there by about 28 points. If exchange is slow, that material stays near the bulk composition even without segregation, as in the column model. The diffusion and segregation examples assume, however, that A and B can trade places easily. This may hold in material disordered by ions, but not in crystalline InP, where indium and phosphorus occupy separate sublattices and exchanging them costs far more than 0.05 eV.

## Numbers as computed

```
atomic density: 40 nm^-3
altered-layer thickness: 2 nm
layer inventory: 80 nm^-2
removal coefficient of A: 1 s^-1
removal coefficient of B: 4 s^-1
bulk fraction of A: 50 percent
ion flux: 100 nm^-2 s^-1
initial flux of A: 40 nm^-2 s^-1
initial flux of B: 160 nm^-2 s^-1
steady surface A: 80 percent
steady surface B: 20 percent
steady A inventory: 64 nm^-2
steady B inventory: 16 nm^-2
steady flux of A: 64 nm^-2 s^-1
steady flux of B: 64 nm^-2 s^-1
A/B flux ratio if surface were 20 percent A: 0.0625 (ratio)
relaxation rate: 2.5 s^-1
relaxation time: 0.4 s
final excess of removed B over A: 48 nm^-2
same excess, direct integration: 48 nm^-2
initial etch rate: 5 nm/s
steady etch rate: 3.2 nm/s
steady etch rate, converted: 192 nm/min
atoms removed per ion: 1.28 atoms/ion
time for 99 percent of composition change: 1.842 s
depth etched in that time: 6.607 nm
surface A by direct integration: 80 percent
surface A, A atom twice as large: 80 percent
mean exposure time of an A atom: 1 s
mean exposure time of a B atom: 0.25 s
number of simulated columns: 40000 columns
early sampling time: 0.4 s
column simulation, early surface A: 68.9 percent
formula, early surface A: 69 percent
late sampling time: 6 s
column simulation, late surface A: 79.7 percent
column simulation, late A/B flux ratio: 0.987 (ratio)
trial diffusivity: 1 nm^2/s
surface A with diffusion: 80 percent
diffusion tail length: 0.3125 nm
trial returned share of removed A: 10 percent
surface A with return of A: 81.6 percent
trial reduction of B coefficient: 20 percent
surface A with reduced B coefficient: 76.2 percent
trial segregation energy: 0.05 eV
trial surface temperature: 450 K
segregation factor: 3.63 (ratio)
A below top plane with segregation: 52.4 percent
trial probe decay length: 2 nm
apparent A seen by probe: 70.5 percent
```
